# How Fast the RPA Energy Integrand Decays at High Frequency: a program that tests the result

```python
"""High-frequency tail of the RPA correlation-energy integrand.

Result under test, for I(w) = Tr[ln(1 - v chi0(iw)) + v chi0(iw)]:
  complete basis: I -> -V (m/hbar)^(3/2) wp^4 / (16 pi w^(5/2))
  transfers q <= qc: I -> -V qc^3 wp^4 / (12 pi^2 w^4)
  asymptotes cross at w_x = (16/(3 pi sqrt 2))^(2/3) * ec/hbar,
  with ec = hbar^2 qc^2/(2m).
Symbols: V volume, n density, wp plasma frequency, v Coulomb interaction,
chi0 independent-electron response, EF Fermi energy. SI units throughout.
The electron gas is evaluated with the full logarithm and chi0 integrated over
the Fermi sphere. Two electrons in a harmonic well test the inhomogeneous case,
where V n^2 is replaced by the integral of the squared density.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

hbar, mass, charge, eps0 = const.hbar, const.m_e, const.e, const.epsilon_0
eV = const.e
pi = np.pi
coulomb = charge**2 / eps0            # v(q) = coulomb / q^2

# ---------------- electron gas: input and derived scales ----------------
density = 2.0e28
cut_energy = 400.0 * eV
k_fermi = (3 * pi**2 * density)**(1 / 3)
e_fermi = (hbar * k_fermi)**2 / (2 * mass)
w_plasma = np.sqrt(density * coulomb / mass)
q_cut = np.sqrt(2 * mass * cut_energy) / hbar

k_nodes, k_weights = np.polynomial.legendre.leggauss(60)
q_nodes, q_weights = np.polynomial.legendre.leggauss(240)
unit_nodes, unit_weights = (q_nodes + 1) / 2, q_weights / 2


def response(q, w):
    """chi0(q, iw): integral over slices of the Fermi sphere, both spins."""
    kz = k_fermi * k_nodes
    area = pi * (k_fermi**2 - kz**2)
    gap = hbar**2 * (q[:, None]**2 + 2 * q[:, None] * kz) / (2 * mass)
    kernel = 2 * gap / (gap**2 + (hbar * w)**2)
    return -2 / (2 * pi)**3 * (kernel * area) @ (k_weights * k_fermi)


def integrand(w, q_max=None):
    """I(w) per electron from the full logarithm."""
    if q_max is None:
        scale = np.sqrt(2 * mass * w / hbar)
        q = scale * unit_nodes / (1 - unit_nodes)
        dq = scale * unit_weights / (1 - unit_nodes)**2
    else:
        q, dq = q_max * unit_nodes, q_max * unit_weights
    y = -coulomb / q**2 * response(q, w)
    # the series avoids cancellation when y is tiny
    logarithm = np.where(np.abs(y) < 1e-4, -y**2 / 2 + y**3 / 3,
                         np.log1p(y) - y)
    return np.sum(dq * q**2 * logarithm) / (2 * pi**2 * density)


def exponent(w, q_max=None, step=0.01):
    upper = integrand(w * np.exp(step), q_max)
    lower = integrand(w * np.exp(-step), q_max)
    return -np.log(upper / lower) / (2 * step)


# ---------------- derived formulas, per electron ----------------
amp_complete = (mass / hbar)**1.5 * w_plasma**4 / (16 * pi * density)
amp_finite = q_cut**3 * w_plasma**4 / (12 * pi**2 * density)
factor = (16 / (3 * pi * np.sqrt(2)))**(2 / 3)
w_cross = factor * cut_energy / hbar


def shape_derivative(x):
    return x**2 / (1 + x**4)**2


def shape(x):
    return quad(shape_derivative, 0, x, epsabs=1e-13)[0]


def model_exponent(ratio):
    """Local exponent at hbar*w = ratio * cut_energy."""
    x = ratio**-0.5
    return 2.5 + x * shape_derivative(x) / (2 * shape(x))


shape_total = quad(shape_derivative, 0, np.inf)[0]
assert abs(shape_total - pi * np.sqrt(2) / 16) < 1e-8

# Tails of the full integrand against the derived amplitudes
w_high = 100 * cut_energy / hbar
ratio_complete = -integrand(w_high) * w_high**2.5 / amp_complete
ratio_finite = -integrand(w_high, q_cut) * w_high**4 / amp_finite
assert abs(ratio_complete - 1) < 1e-3
assert abs(ratio_finite - 1) < 1e-3
assert abs(exponent(w_high) - 2.5) < 1e-3
assert abs(exponent(w_high, q_cut) - 4) < 2e-3

# Crossing of the numerically computed asymptotes
w_cross_numeric = (integrand(w_high, q_cut) * w_high**4
                   / (integrand(w_high) * w_high**2.5))**(2 / 3)
assert abs(w_cross_numeric / w_cross - 1) < 2e-3

# Local exponent inside the crossover; corrections are of order EF/(hbar w)
exponent_cross = exponent(w_cross, q_cut)
assert abs(exponent_cross - model_exponent(factor)) < 0.03
ratio_middle = brentq(lambda r: model_exponent(r) - 3.25, 0.2, 5)

# First correction to the complete-basis law: -(4/5) EF/(hbar w)
w_onset = 400 * e_fermi / hbar
onset_coefficient = 400 * (-integrand(w_onset) * w_onset**2.5
                           / amp_complete - 1)
assert abs(onset_coefficient + 0.8) < 0.03

# Energy beyond a frequency W, with w = W/t^2
w_stop = 2000 * eV / hbar
t_nodes, t_weights = np.polynomial.legendre.leggauss(40)
t_nodes, t_weights = (t_nodes + 1) / 2, t_weights / 2


def tail_energy(q_max=None):
    values = np.array([integrand(w_stop / t**2, q_max) for t in t_nodes])
    return hbar / (2 * pi) * np.sum(t_weights * values * 2 * w_stop
                                    / t_nodes**3)


tail_complete, tail_finite = tail_energy(), tail_energy(q_cut)
law_complete = -hbar / (2 * pi) * amp_complete * 2 / (3 * w_stop**1.5)
law_finite = -hbar / (2 * pi) * amp_finite / (3 * w_stop**3)
assert abs(tail_complete / law_complete - 1) < 0.005
# the finite-basis law has corrections of order (cut_energy/(hbar W))^2
assert abs(tail_finite / law_finite - 1) < 0.04

# ---------------- two electrons in a harmonic well ----------------
shells = 3000
well_quantum = 10.0 * eV
w_well = well_quantum / hbar
length2 = hbar / (mass * w_well)
N = np.arange(1, shells + 1)
total = N[:, None] + N[None, :]
all_totals = np.arange(2 * shells + 1)
log_table = 2 * gammaln((all_totals + 1) / 2) - np.log(all_totals + 1)
log_factorial = gammaln(N + 1)
pair = np.exp(log_table[total] - log_factorial[:, None]
              - log_factorial[None, :])
pair[total % 2 == 1] = 0.0            # odd totals vanish by parity
# Coulomb and angular factors; radial Gaussians have exponent length2/2
pair *= coulomb**2 * (4 * pi)**2 / (2 * pi)**6 / (4 * length2 / 2)


def well_integrand(nu):
    """-Tr(v chi0)^2 / 2 at w = nu * w_well from the explicit shell sum."""
    amplitude = 2 * 2 * N / (well_quantum * (N**2 + nu**2))
    return -0.5 * amplitude @ (pair @ amplitude)


density_squared = quad(
    lambda r: 4 * pi * r**2 * (2 * pi**-1.5 * np.exp(-r**2))**2,
    0, 12)[0] / length2**1.5
strength = (coulomb / mass)**2 * density_squared
well_amp_complete = (mass / hbar)**1.5 * strength / (16 * pi)
well_q_cut = np.sqrt(2 * mass * shells * well_quantum) / hbar
well_amp_finite = well_q_cut**3 * strength / (12 * pi**2)


def well_ratio(nu):
    return -well_integrand(nu) * (nu * w_well)**2.5 / well_amp_complete


well_50, well_200 = well_ratio(50), well_ratio(200)
nu_high = 20 * shells
well_tail = (-well_integrand(nu_high) * (nu_high * w_well)**4
             / well_amp_finite)
well_factor = (well_integrand(nu_high) * nu_high**4
               / (well_integrand(200) * 200**2.5))**(2 / 3) / shells
# the 5/2-law correction falls roughly as 1/nu only while nu << shells;
# the shell cutoff shifts the w^-4 amplitude by order 1/sqrt(shells)
assert abs(well_200 - 1) < 0.03
assert abs(well_50 - 1) > 3 * abs(well_200 - 1)
assert abs(well_tail - 1) < 0.04
assert abs(well_factor / factor - 1) < 0.03

# ---------------- printed results ----------------
print(f"density n = {density:.2e} m^-3")
print(f"Fermi wavevector = {k_fermi:.4e} m^-1")
print(f"Fermi energy EF = {e_fermi / eV:.4f} eV")
print(f"plasmon energy hbar*wp = {hbar * w_plasma / eV:.4f} eV")
print(f"cutoff energy ec = {cut_energy / eV:.1f} eV")
print(f"cutoff wavevector qc = {q_cut:.4e} m^-1")
print(f"F(infinity) = {shape_total:.6f} (dimensionless)")
print(f"crossover factor hbar*w_x/ec = {factor:.5f} (dimensionless)")
print(f"crossover energy hbar*w_x = {hbar * w_cross / eV:.2f} eV")
print(f"crossover frequency w_x = {w_cross:.4e} rad/s")
print("crossing of computed asymptotes = "
      f"{hbar * w_cross_numeric / eV:.2f} eV")
print(f"local exponent at w_x, full integrand = {exponent_cross:.4f}")
print(f"local exponent at w_x, formula = {model_exponent(factor):.4f}")
print(f"hbar*w/ec where formula exponent is 3.25 = {ratio_middle:.4f}")
print("hbar*w where formula exponent is 3.25 = "
      f"{ratio_middle * cut_energy / eV:.2f} eV")
print(f"computed coefficient of EF/(hbar*w) = {onset_coefficient:.4f}")
print("hbar*w where that correction is 5 percent = "
      f"{0.8 * e_fermi / 0.05 / eV:.2f} eV")
print("far-tail ratios computed/law at hbar*w = 100 ec:")
print(f"  complete {ratio_complete:.6f}, finite {ratio_finite:.6f}")
print("Table: hbar*w in eV; -I per electron (dimensionless); exponents")
print("  hbar*w   complete     finite       p_complete  p_finite")
for energy in (50, 100, 200, 400, 1000, 4000, 20000):
    w = energy * eV / hbar
    print(f"  {energy:6d}   {-integrand(w):.4e}   "
          f"{-integrand(w, q_cut):.4e}   {exponent(w):.4f}      "
          f"{exponent(w, q_cut):.4f}")
print(f"tail start hbar*W = {hbar * w_stop / eV:.1f} eV")
print("energy beyond W per electron, complete = "
      f"{tail_complete / eV:.4e} eV")
print(f"  from the W^(-3/2) law = {law_complete / eV:.4e} eV")
print("energy beyond W per electron, finite = "
      f"{tail_finite / eV:.4e} eV")
print(f"  from the W^(-3) law = {law_finite / eV:.4e} eV")
print(f"well quantum = {well_quantum / eV:.1f} eV; shells = {shells}")
print(f"well: integral of n^2 = {density_squared:.4e} m^-3")
print(f"well: computed/law at w = 50 quanta = {well_50:.5f}")
print(f"well: computed/law at w = 200 quanta = {well_200:.5f}")
print(f"well: computed/law for w^-4 tail = {well_tail:.5f}")
print(f"well: computed crossover factor = {well_factor:.5f}")
print("tests ok")
```

Output:

```
density n = 2.00e+28 m^-3
Fermi wavevector = 8.3975e+09 m^-1
Fermi energy EF = 2.6867 eV
plasmon energy hbar*wp = 5.2514 eV
cutoff energy ec = 400.0 eV
cutoff wavevector qc = 1.0246e+11 m^-1
F(infinity) = 0.277680 (dimensionless)
crossover factor hbar*w_x/ec = 1.12951 (dimensionless)
crossover energy hbar*w_x = 451.80 eV
crossover frequency w_x = 6.8641e+17 rad/s
crossing of computed asymptotes = 451.79 eV
local exponent at w_x, full integrand = 3.2623
local exponent at w_x, formula = 3.2685
hbar*w/ec where formula exponent is 3.25 = 1.1033
hbar*w where formula exponent is 3.25 = 441.32 eV
computed coefficient of EF/(hbar*w) = -0.8033
hbar*w where that correction is 5 percent = 42.99 eV
far-tail ratios computed/law at hbar*w = 100 ec:
  complete 0.999946, finite 0.999912
Table: hbar*w in eV; -I per electron (dimensionless); exponents
  hbar*w   complete     finite       p_complete  p_finite
      50   1.9400e-03   1.9320e-03   2.4482      2.4582
     100   3.5158e-04   3.4397e-04   2.4762      2.5281
     200   6.2877e-05   5.6546e-05   2.4887      2.7165
     400   1.1177e-05   7.4688e-06   2.4945      3.1660
    1000   1.1348e-06   3.0351e-07   2.4978      3.7614
    4000   3.5520e-08   1.3374e-09   2.4995      3.9827
   20000   6.3568e-10   2.1578e-12   2.4999      3.9993
tail start hbar*W = 2000.0 eV
energy beyond W per electron, complete = -4.2635e-05 eV
  from the W^(-3/2) law = -4.2662e-05 eV
energy beyond W per electron, finite = -2.2434e-06 eV
  from the W^(-3) law = -2.2903e-06 eV
well quantum = 10.0 eV; shells = 3000
well: integral of n^2 = 3.8182e+29 m^-3
well: computed/law at w = 50 quanta = 0.94439
well: computed/law at w = 200 quanta = 0.98368
well: computed/law for w^-4 tail = 0.98183
well: computed crossover factor = 1.12809
tests ok
```
